# Coupled plasmon and LO-phonon modes in a model of n-type GaAs, part 2

An isotropic polar crystal has one optical mode: ion displacement $u$, reduced mass $\mu$, Born charge $Z$, cell volume $\Omega$, frequency $\omega_{TO}$ at zero macroscopic field $E$. Bound electrons give $\epsilon_\infty$. Free electrons (density $n$, parabolic-band mass $m^*$) have fluid displacement $s$. We seek the longitudinal modes $\omega_\pm$, here at finite wave number $q$, then numbers for a GaAs model with rough two-figure inputs: $\epsilon_\infty\approx11$, $\omega_{TO}\approx0.033$ eV, $\omega_{LO}\approx0.036$ eV, $m^*\approx0.067$. The algebra uses Hartree atomic units ($\hbar=e=m_e=1$, Gaussian fields).

Notation: $x=\omega^2$, $T=\omega_{TO}^2$, $L=\omega_{LO}^2=T+S^2$, $\epsilon_0=\epsilon_\infty L/T$,
$$S^2=\frac{4\pi Z^2}{\epsilon_\infty\mu\Omega},\qquad p=\omega_p^2=\frac{4\pi n}{\epsilon_\infty m^*}.$$

Results for $q\to0$ without collisions:

(a) Modes:
$$\mu\ddot u=-\mu Tu+ZE,\qquad m^*\ddot s=-E .\tag{1}$$
$$\epsilon_\infty E=-4\pi\left(\frac{Zu}{\Omega}-ns\right).\tag{2}$$
$$f(x)=x^2-(L+p)x+pT=0 .\tag{4}$$
$$\omega_\pm^2=x_\pm=\tfrac12\left[L+p\pm\sqrt{(L-p)^2+4S^2p}\right].\tag{5}$$
$$\epsilon(\omega)=\epsilon_\infty\left[1+\frac{S^2}{T-x}-\frac px\right]=\epsilon_\infty\frac{f(x)}{x(x-T)},\tag{6}$$

(b) The smallest gap is $S$, at $\omega_p=\omega_{TO}$. At low density $x_-\simeq pT/L$; at high density $x_+\simeq p+S^2$ and $\omega_{TO}-\omega_-\simeq\omega_{TO}S^2/(2p)$.
$$\frac{dx}{dp}=\frac{x-T}{2x-L-p}.\tag{7}$$
$$T-x_-=\frac{TS^2}{p}+\frac{TS^2(T-S^2)}{p^2}+O(p^{-3}).\tag{9}$$

(c) Carriers divide the ionic field by $\epsilon_e=1-p/x$; $R$ is the field relative to the bare LO mode at equal $u$:
$$x=T+\frac{S^2}{\epsilon_e},\qquad R=\frac{1}{1-p/x}=\frac{x-T}{S^2}.\tag{10}$$
The lower mode's phonon weight is $a_-^2=(p-x_-)/(x_+-x_-)$. At high density $R_-\to-T/p$ and $1-a_-^2\simeq S^2/p$.

(d) A unit test charge couples with $|g_\nu|^2=4\pi G_\nu/(Vq^2)$, $\nu=\pm$, in volume $V$:
$$G_-=\frac{\omega_-(T-x_-)}{2\epsilon_\infty(x_+-x_-)},\qquad G_+=\frac{\omega_+(x_+-T)}{2\epsilon_\infty(x_+-x_-)}.\tag{11}$$
The bare LO value is $G_{LO}=\tfrac12\omega_{LO}(1/\epsilon_\infty-1/\epsilon_0)$. At low density $G_-\simeq\omega_-/(2\epsilon_0)\propto\sqrt n$; at high density $G_-/G_{LO}\to\omega_{LO}\omega_{TO}^3/\omega_p^4$.

(e) A collision rate $\gamma$ gives $\epsilon_e=1-p/y$, $y=\omega^2+i\gamma\omega$, and at high density $\operatorname{Im}\omega\simeq-\gamma S^2/(2p)$.

**Finite $q$.** The carriers are treated in the random-phase approximation (mean field) at zero temperature. A potential energy $Ue^{i\mathbf q\cdot\mathbf r-i\omega t}$ perturbs the one-particle density matrix through $i\dot\rho=[h,\rho]$. The first-order element between $\mathbf k+\mathbf q$ and $\mathbf k$ obeys $\omega\,\delta\rho=(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k})\delta\rho+U(f_{\mathbf k}-f_{\mathbf k+\mathbf q})$, with $f_{\mathbf k}$ the occupation. Summing over $\mathbf k$ and two spins gives $\delta n=\chi_0U$, with $\omega\to\omega+i0$ for a causal response. In the term with $f_{\mathbf k+\mathbf q}$, rename $\mathbf k+\mathbf q\to-\mathbf k$; with $\Delta_{\mathbf k}=\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}$ and $\varepsilon_{-\mathbf k}=\varepsilon_{\mathbf k}$,

$$\chi_0=2\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\left[\frac1{\omega-\Delta_{\mathbf k}}-\frac1{\omega+\Delta_{\mathbf k}}\right].$$

The induced charge $-\delta n$ adds the potential energy $4\pi\delta n/(\epsilon_\infty q^2)$ for an electron, so $U=U_{\rm ion}+4\pi\chi_0U/(\epsilon_\infty q^2)$. The ionic field is again divided by $\epsilon_e$, now $\epsilon_e=1-4\pi\chi_0/(\epsilon_\infty q^2)$, and $x=T+S^2/\epsilon_e$ stands.

With $k_F=(3\pi^2n)^{1/3}$, $v_F=k_F/m^*$, $t=k_z/k_F$ along $\mathbf q$ and $\alpha=q/2k_F$, one has $\Delta=qv_F(t+\alpha)$. A slice of the Fermi sphere has volume $\pi k_F^3(1-t^2)\,dt$. Let $\eta=\omega/qv_F$ and rename $t\to-t$ in the second term. Both terms then have the form

$$H(z)=\int_{-1}^1\frac{1-t^2}{z-t}\,dt=2z+(1-z^2)\ln\frac{z+1}{z-1},$$

obtained from $1-t^2=(1-z^2)+(z-t)(z+t)$, and

$$\chi_0=\frac{k_F^3}{4\pi^2qv_F}\left[H(\eta-\alpha)-H(\eta+\alpha)\right].\tag{12}$$

For $\alpha\ll1$ and $\eta$ away from 1 the bracket is $-2\alpha H'(\eta)$. Differentiation gives $H'=2-2z\ln\frac{z+1}{z-1}+(1-z^2)\frac{-2}{z^2-1}=4-2z\ln\frac{z+1}{z-1}$. Then $\chi_0=-(m^*k_F/\pi^2)\Phi$ and

$$\epsilon_e=1+\frac{k_{TF}^2}{q^2}\Phi(\eta),\qquad\Phi=1-\frac\eta2\ln\frac{\eta+1}{\eta-1},\qquad k_{TF}^2=\frac{4m^*k_F}{\pi\epsilon_\infty}=\frac{3p}{v_F^2},$$

the last equality following from $n=k_F^3/3\pi^2$.

For $\eta\gg1$ the logarithm is $2(\eta^{-1}+\eta^{-3}/3+\eta^{-5}/5+\dots)$, so $\Phi=-1/(3\eta^2)-1/(5\eta^4)$. Since $k_{TF}^2/(3q^2\eta^2)=p/x$, $\epsilon_e=1-(p/x)(1+3q^2v_F^2/5x)$. Part (a) is recovered when $qv_F\ll\omega$, and the first correction is $\delta p=3pq^2v_F^2/5x$, which raises $x_-$ by $(dx/dp)\,\delta p$ from (7).

At fixed $q$ this regime is left as $n$ grows, because $v_F\propto n^{1/3}$; the scale is $q_c=\omega_{TO}/v_F$. For $0<\eta<1$, $\ln(\eta-1+i0)=\ln(1-\eta)+i\pi$, so for $\eta\ll1$, $\Phi\simeq1-\eta^2+i\pi\eta/2$. The frequency lies inside the continuum of electron–hole excitations and $\epsilon_e$ is complex (Landau damping). A force $F$ acting on the ion coordinate alone gives $\mu(T-x+S^2/\epsilon_e)u=F$. Writing $S^2/\epsilon_e=\Sigma-i\Gamma$, the absorptive response is $\Gamma/[(x-T-\Sigma)^2+\Gamma^2]$, a peak near $x=T+\Sigma$ with half-width $\Gamma/2\omega$ in frequency. With $K=k_{TF}^2/q^2$ and $\kappa=K/(1+K)$, $\epsilon_e=(1+K)(1-\kappa\eta^2+i\kappa\pi\eta/2)$, and expanding the inverse to order $\eta^2$,

$$\Sigma\simeq\frac{S^2q^2}{q^2+k_{TF}^2}\left[1+\kappa\eta^2\left(1-\frac{\kappa\pi^2}{4}\right)\right],\qquad\frac\Gamma\Sigma\simeq\frac{\kappa\pi\eta}2 .\tag{13}$$

Fast carriers screen almost statically, $\operatorname{Re}\epsilon_e>1$, and $\Sigma>0$. As $n\to\infty$, $k_{TF}^2\propto n^{1/3}$, so the peak tends to $\omega_{TO}$ from above, as $n^{-1/3}$. The limit is the same in both orders of limits, but sign and rate differ: $-TS^2/p$ if $q\to0$ is taken first, $+S^2q^2/k_{TF}^2$ at fixed $q$.

### (f) Numbers for the GaAs model

The inputs have two figures, so absolute frequencies describe GaAs to that accuracy at best, and only where the parabolic band holds; quantities proportional to $S^2=L-T$, a small difference of two such inputs, are less certain still. Further digits, in the tables and worked examples alike, belong to the model; they serve to follow the arithmetic and to compare exact with asymptotic forms. With $e^2=14.39965$ eV Å and $\hbar^2/m_e=7.61996$ eV Å$^2$,

$$\frac pn=\frac{4\pi\times14.39965\times7.61996}{11\times0.067}=1870.89\ \text{eV}^2\,\text{Å}^3 .$$

Further, $T=1.089\times10^{-3}$, $L=1.296\times10^{-3}$ and $S^2=2.07\times10^{-4}$ eV$^2$, $\epsilon_0=11\times1.296/1.089=13.09$, and $G_{LO}=0.018\,(1/11-1/13.09)=2.61\times10^{-4}$ eV. The smallest gap, $\sqrt{2.07\times10^{-4}}=0.0144$ eV, occurs at $n^*=1.089\times10^{-3}/1870.89=5.8\times10^{-7}$ Å$^{-3}$, that is $5.8\times10^{17}$ cm$^{-3}$, where $\omega_-=0.0266$ eV and $\omega_+=0.0410$ eV.

At $n=10^{-6}$ Å$^{-3}$ ($10^{18}$ cm$^{-3}$), in eV$^2$: $p=1.8709\times10^{-3}$, $L+p=3.1669\times10^{-3}$, and the root in (5) is $\sqrt{(0.5749\times10^{-3})^2+4\times2.07\times10^{-4}\times1.8709\times10^{-3}}=1.3710\times10^{-3}$. Half the difference and half the sum are $x_-=0.8980\times10^{-3}$ and $x_+=2.2689\times10^{-3}$, so $\omega_-=0.0300$ eV and $\omega_+=0.0476$ eV. Other densities follow in the same way, with frequencies in eV.

| $n$ (Å$^{-3}$) | $\omega_p$ | $\omega_-$ | $\omega_+$ | $\omega_{TO}-\omega_-$ |
|---|---|---|---|---|
| $10^{-8}$ | 0.0043 | 0.0040 | 0.0360 | $2.9\times10^{-2}$ |
| $10^{-7}$ | 0.0137 | 0.0124 | 0.0365 | $2.1\times10^{-2}$ |
| $3\times10^{-7}$ | 0.0237 | 0.0207 | 0.0378 | $1.2\times10^{-2}$ |
| $10^{-6}$ | 0.0433 | 0.0300 | 0.0476 | $3.0\times10^{-3}$ |
| $3\times10^{-6}$ | 0.0749 | 0.0323 | 0.0766 | $7.2\times10^{-4}$ |
| $10^{-5}$ | 0.1368 | 0.0328 | 0.1376 | $1.9\times10^{-4}$ |
| $10^{-4}$ | 0.4325 | 0.0330 | 0.4328 | $1.8\times10^{-5}$ |

| $n$ (Å$^{-3}$) | $R_-$ | $a_-^2$ | $G_-/G_{LO}$ | $G_+/G_{LO}$ |
|---|---|---|---|---|
| $10^{-8}$ | $-5.19$ | 0.002 | 0.58 | 1.03 |
| $10^{-7}$ | $-4.52$ | 0.029 | 1.71 | 1.30 |
| $3\times10^{-7}$ | $-3.20$ | 0.133 | 2.37 | 2.24 |
| $10^{-6}$ | $-0.92$ | 0.710 | 0.73 | 7.13 |
| $3\times10^{-6}$ | $-0.23$ | 0.947 | 0.055 | 13.2 |
| $10^{-5}$ | $-0.061$ | 0.988 | $4.0\times10^{-3}$ | 23.9 |
| $10^{-4}$ | $-0.0058$ | 0.999 | $3.7\times10^{-5}$ | 75.3 |

At $10^{-8}$ Å$^{-3}$ the low-density form $\omega_p\sqrt{\epsilon_\infty/\epsilon_0}=0.003965$ eV compares with the exact $0.003960$ eV. The $\sqrt n$ growth of the plasmon-like mode found in (d) carries the coupling of the lower mode above that of the bare LO phonon. The largest tabulated entry, $G_-/G_{LO}=2.37$ at $3\times10^{-7}$ Å$^{-3}$, lies close to the maximum of $G_-$: the growth has almost stopped there, and the low-density form $\omega_p\sqrt{\epsilon_\infty/\epsilon_0}/(2\epsilon_0G_{LO})$ would give 3.17.

At $10^{-5}$ Å$^{-3}$ ($10^{19}$ cm$^{-3}$), $p=1.87089\times10^{-2}$ eV$^2$ and the exact $T-x_-$ is $1.2636\times10^{-5}$ eV$^2$. The first term of (9), $1.089\times10^{-3}\times2.07\times10^{-4}/1.87089\times10^{-2}=1.2049\times10^{-5}$, is 4.6% below the exact value, and two terms, $1.2617\times10^{-5}$, are 0.15% below it. The other leading forms are $-T/p=-0.0582$ against $R_-=-0.0610$, $S^2/p=0.0111$ against $1-a_-^2=0.0123$, and $3.70\times10^{-3}$ against $G_-/G_{LO}=4.04\times10^{-3}$.

For $\gamma=0.01$ eV, a round model value, the root at this density is $0.032809-6.15\times10^{-5}i$ eV. The leading estimate is $0.01\times0.011064/2=5.5\times10^{-5}$ eV. Two corrections enter at relative order $1/p$. The next term $-y^2/p^2$ of $1/\epsilon_e$ has $\operatorname{Im}y^2\simeq2T\gamma\omega_{TO}$, a relative change $+2T/p$. In the first term $\operatorname{Im}y=\gamma\operatorname{Re}\omega+\operatorname{Im}x$ with $\operatorname{Im}x\simeq-(S^2/p)\gamma\operatorname{Re}\omega$, a relative change $-S^2/p$; the factor $\operatorname{Re}\omega$ cancels in $\operatorname{Im}\omega=\operatorname{Im}x/(2\operatorname{Re}\omega)$. Together they multiply the estimate by $1+(2T-S^2)/p=1.105$ and bring it to $6.1\times10^{-5}$ eV.

At this density $q_c=0.033/7.58=0.0044$ Å$^{-1}$. For $q=0.0005$ Å$^{-1}$, $qv_F=0.0038$ eV, and the root with (12) is $0.0328096$ eV against $0.0328080$ eV at $q=0$: raised, and still below $\omega_{TO}$. For $q=0.01$ Å$^{-1}$, $K=(0.03125/0.01)^2=9.77$ and static screening gives $\sqrt{1.089\times10^{-3}+2.07\times10^{-4}/10.77}=0.033290$ eV. The computed peak is at $0.033224$ eV, a shift above $\omega_{TO}$ that is 23% smaller than the static one. Equation (13) with $\eta=0.4353$, $\kappa=0.907$ gives $0.907\times0.1895\times(1-2.24)=-0.21$, the same sign and nearly the same size. The half-width, $1.7\times10^{-4}$ eV, is comparable with the shift of $2.2\times10^{-4}$ eV. Continuing formally to $10^{-4}$, $10^{-3}$ and $10^{-2}$ Å$^{-3}$, the peak falls to $0.033134$, $0.033067$ and $0.033032$ eV; in the last two decades the shift drops by about a factor of 2 per decade, close to $10^{1/3}$.

The parabolic band limits the range in which these numbers describe GaAs. The Fermi energy is $0.054$ eV at $10^{-6}$ Å$^{-3}$ and $0.25$ eV at $10^{-5}$ Å$^{-3}$, the latter no longer small against a gap of roughly 1.5 eV. A mass that grows with energy lowers $p$ at given $n$, so the tables overestimate $\omega_p$ and $\omega_+$ by an amount that grows with density and can reach the second figure from $3\times10^{-6}$ Å$^{-3}$ on; densities above $10^{-5}$ are formal. Written in terms of $p$, the results of (b) and (c) hold for as long as the carrier response has the form $1-p/\omega^2$. The powers of $n$ attached to them assume $p\propto n$; when the mass grows with energy, $p$ grows more slowly than $n$ and the high-density deficit $\omega_{TO}S^2/(2p)$ falls more slowly than $1/n$. The finite-$q$ formulas also need a Fermi energy above the thermal energy, which fails at room temperature (roughly 0.025 eV) for $10^{-7}$ Å$^{-3}$, where it is $0.012$ eV.

The numerical check checks (4) against a symbolic determinant and (5) against the zeros of (6), diagonalization and time integration of (1) and (2), the last also yielding $R$; it checks the couplings against contour residues of $1/\epsilon$ and (12) against quadrature over the Fermi sphere.

## Values computed for the example and the checks

```
e^2 = 14.39965 eV A; hbar^2/m_e = 7.61996 eV A^2
inputs: eps_inf=11, wTO=0.033 eV, wLO=0.036 eV, m*=0.067 m_e
inputs: mu=36 u, Omega=45 A^3; implied Z = 2.208 e
T=1.0890e-03, L=1.2960e-03, S^2=2.0700e-04 eV^2; eps_0=13.0909
wp^2/n = 1870.89 eV^2 A^3; G_LO = 2.6136e-04 eV
anticrossing n* = 5.8208e-07 A^-3 = 5.8208e+17 cm^-3
at n*: w-=0.02658, w+=0.04097, gap=0.01439 eV
n(A^-3) n(cm^-3) wp(eV) w-(eV) w+(eV) wTO-w-(eV)
1e-08 1e+16 0.004325 0.003960 0.036042 2.904e-02
1e-07 1e+17 0.013678 0.012377 0.036468 2.062e-02
3e-07 3e+17 0.023691 0.020676 0.037812 1.232e-02
1e-06 1e+18 0.043254 0.029966 0.047633 3.034e-03
3e-06 3e+18 0.074918 0.032277 0.076595 7.228e-04
1e-05 1e+19 0.136780 0.032808 0.137581 1.920e-04
1e-04 1e+20 0.432537 0.032982 0.432778 1.835e-05
n(A^-3) R_- phonon_weight_- G-/G_LO G+/G_LO
1e-08 -5.1851e+00 0.00236 5.7603e-01 1.0258
1e-07 -4.5208e+00 0.02880 1.7119e+00 1.2984
3e-07 -3.1957e+00 0.13347 2.3732e+00 2.2358
1e-06 -9.2293e-01 0.70966 7.2622e-01 7.1297
3e-06 -2.2793e-01 0.94732 5.4890e-02 13.1907
1e-05 -6.1044e-02 0.98770 4.0387e-03 23.9102
1e-04 -5.8483e-03 0.99888 3.7291e-05 75.2652
n(A^-3) kF(1/A) hbar_vF(eV A) EF(eV) q_c(1/A)
1e-07 0.01436 1.6331 0.01173 0.02021
1e-06 0.03094 3.5185 0.05442 0.00938
1e-05 0.06665 7.5803 0.25262 0.00435
n=1e-8 A^-3: wp*sqrt(eps_inf/eps_0) = 0.003965 eV
n=1e-5 A^-3: wp^2=1.87089e-02, T-x_-=1.26362e-05 eV^2
  TS2/p=1.20490e-05, with 2nd term=1.26170e-05 eV^2
  wTO S2/(2p)=1.8256e-04 eV; sqrt(p+S2)=0.137535 eV
  -T/p=-5.8208e-02; S2/p=1.1064e-02; wLO wTO^3/wp^4=3.6962e-03
  gamma=0.01 eV: w- = 0.032809 -6.150e-05i eV
  q=0.0005 1/A: q vF=0.00379 eV, RPA w-=0.0328096, q=0 w-=0.0328080 eV
fixed q=0.01 1/A (densities above 1e-5 formal)
n(A^-3) wTO/(q vF) kTF(1/A) peak(eV) static(eV) halfwidth(eV)
1e-05 0.4353 0.03125 0.033224 0.033290 1.73e-04
1e-04 0.2021 0.04587 0.033134 0.033142 4.25e-05
1e-03 0.0938 0.06733 0.033067 0.033068 9.72e-06
1e-02 0.0435 0.09883 0.033032 0.033032 2.15e-06
```
